# Comment on subtracting phase energies computed with different Hubbard U values

**The argument under review**

The author compares two crystal structures of a titanium-nitride-like compound, rocksalt and a hypothetical zincblende form. The Ti d shell receives a Hubbard correction in Dudarev's form, with $U=3$ eV in rocksalt and $U=2$ eV in zincblende, because "each phase deserves the value that describes it best". The two total energies are then subtracted. The Hubbard correction turns out to raise rocksalt relative to zincblende by about 1.0 eV per formula unit, and the author reads this as a correlation penalty of the rocksalt structure. Three reasons are offered:

1. The correction is small wherever the electronic state is well described.
2. Whatever constant it adds cancels between phases of equal composition.
3. In an insulator, at least, integer filling would remove it.

The conclusion does not follow. Each reason can be examined by asking what the correction adds to the energy of a single phase.

**What the correction adds**

Let $n_\sigma$ be the $5\times5$ occupation matrix of the d shell for spin $\sigma$, in orthonormal orbitals, with eigenvalues $\lambda_{m\sigma}$. Write $N_\sigma=\sum_m\lambda_{m\sigma}$ and $N=N_\uparrow+N_\downarrow$. With orbitally averaged interaction $\bar U$ and exchange $\bar J$, the mean-field pair energy is

$$E_{\rm pair}=\bar U N_\uparrow N_\downarrow+\frac{\bar U-\bar J}{2}\sum_\sigma\Big(N_\sigma^2-\sum_m\lambda_{m\sigma}^2\Big).$$

For each spin, the bracket sums over different orbitals and counts every pair twice, hence the factor $1/2$ before it. The underlying functional already contains an average of this interaction, which the fully localized form of double counting estimates as

$$E_{\rm dc}=\frac{\bar U}{2}N(N-1)-\frac{\bar J}{2}\sum_\sigma N_\sigma(N_\sigma-1).$$

Insert $N^2=\sum_\sigma N_\sigma^2+2N_\uparrow N_\downarrow$ and subtract. The terms in $N_\uparrow N_\downarrow$ cancel. The coefficient of $\sum_\sigma N_\sigma^2$ is $(\bar U-\bar J)/2-\bar U/2+\bar J/2=0$. The linear terms leave $(\bar U-\bar J)N/2$. With $U=\bar U-\bar J$,

$$E_U=\frac U2P,\qquad P=\sum_{m\sigma}\lambda_{m\sigma}(1-\lambda_{m\sigma})=\sum_\sigma{\rm Tr}\,[n_\sigma(1-n_\sigma)].$$

Each $\lambda$ is the occupation of one normalized orbital and lies between 0 and 1. Hence $P\ge0$, with equality only if every $\lambda$ is 0 or 1. At frozen occupations the energy therefore grows linearly with $U$, with slope $P/2$. Since $\lambda(1-\lambda)\le1/4$ and the shell has ten spin-orbitals, the slope cannot exceed 1.25 eV per eV of $U$.

The first reason fails here. The size of $E_U$ measures how fractional the local occupations are, and a well-described covalent or metallic state has fractional ones.

**Does self-consistency remove the growth?**

The occupations respond to $U$. Because $\delta\,{\rm Tr}\,n^2=2\,{\rm Tr}(n\,\delta n)$, the correction acts through the potential

$$V_\sigma=U\left(\tfrac12-n_\sigma\right),$$

which raises orbitals less than half filled and lowers those more than half filled. Let $F_0[\rho]$ be everything in the functional that does not contain $U$, at fixed geometry and fixed projectors. With a thermal broadening of the occupations, the variational quantity is the free energy

$$A(U)=\min_\rho\left\{F_0[\rho]+\frac U2P[\rho]\right\}.$$

Differentiate at the minimizing $\rho_U$. The change of $\rho_U$ contributes nothing at first order, because the bracket is stationary under changes that conserve the electron number. What remains is the explicit dependence,

$$\frac{dA}{dU}=\frac{P(U)}2,$$

valid as long as $\rho_U$ changes smoothly.

Now take $U_1>U_0$ and use the density matrix of one as a trial for the other. The trial $\rho_{U_0}$ at $U_1$ gives $A(U_1)\le A(U_0)+(U_1-U_0)P(U_0)/2$. Exchanging the roles gives $A(U_0)\le A(U_1)-(U_1-U_0)P(U_1)/2$. Together,

$$\frac{U_1-U_0}{2}P(U_1)\le A(U_1)-A(U_0)\le\frac{U_1-U_0}{2}P(U_0).$$

The frozen line is thus an upper bound, and $P$ cannot increase with $U$. Relaxation bends the curve downward but cannot make it fall, since $P\ge0$.

**What the subtraction contains**

Let phase $A$ be computed with $U_A$ and phase $B$ with $U_B$. Add and subtract the energy of phase $A$ at $U_B$, and use the derivative above:

$$A_A(U_A)-A_B(U_B)=\big[A_A(U_B)-A_B(U_B)\big]+\int_{U_B}^{U_A}\frac{P_A(U)}2\,dU.$$

The bracket compares two phases within one functional. The integral involves phase $A$ alone: it is the energy by which that phase differs from itself when $U$ is changed. It would be there if phase $B$ did not exist, so it cannot be a property of the transformation from $B$ to $A$.

Growth with $U$ is not by itself the fault, since both energies also grow when $U$ is common. In that case the difference changes with slope

$$\frac{d}{dU}\big[A_A(U)-A_B(U)\big]=\frac{P_A(U)-P_B(U)}2,$$

and most of the growth cancels if the two phases have similar $P$. The second reason, cancellation, therefore presupposes the common $U$ that the author has given up.

**The author's case in numbers**

A tight-binding model shows the sizes. It has three N p and five Ti d orbitals and seven electrons per formula unit. The d level lies 3.0 eV above the p level. The bonds are 2.12 Å in rocksalt and 1.98 Å in zincblende. The hoppings are:

- p-d: $-1.8$ eV ($\sigma$) and $0.8$ eV ($\pi$) at 2.12 Å, scaled as distance to the power $-3.5$;
- d-d: $-0.6$ and $0.3$ eV at 3.00 Å, power $-5$;
- p-p: $0.6$ and $-0.15$ eV at 3.00 Å, power $-2$.

All are rough values. The Bloch Hamiltonian is diagonalized on a cubic mesh of wave vectors with a broadening of 0.10 eV, and the d occupations are iterated until they reproduce themselves. Cubic symmetry leaves two occupations per spin, $n_e$ for two orbitals and $n_{t2}$ for three. Energies are per formula unit.

| $U$ (eV) | $P$, rocksalt | $A(U)-A(0)$ (eV) | $P$, zincblende | $A(U)-A(0)$ (eV) |
|---|---|---|---|---|
| 0 | 1.916 | 0 | 1.820 | 0 |
| 2 | 1.828 | 1.872 | 1.704 | 1.760 |
| 2.5 | 1.805 | 2.327 | 1.678 | 2.183 |
| 3 | 1.782 | 2.775 | 1.654 | 2.600 |

For rocksalt at $U=2$ eV the occupations are $n_e=0.3135$ and $n_{t2}=0.2020$, so

$$P=2\,[\,2(0.3135)(0.6865)+3(0.2020)(0.7980)\,]=1.828.$$

Raising $U$ by 1 eV at these frozen occupations costs $1.828/2=0.914$ eV. The self-consistent cost is $2.775-1.872=0.903$ eV. It lies between the bounds 0.891 and 0.914 eV given by $P/2$ at the two ends. Simpson's rule for the integral of $P/2$ gives the same value,

$$\frac{1.828+4(1.805)+1.782}{12}\ \text{eV}=0.903\ \text{eV}.$$

Relaxation thus removes only about 1% of the frozen growth over this interval.

The model omits the repulsion between ions, which does not depend on $U$ and which a phase energy needs. It therefore gives only the $U$-induced part of the difference, rocksalt minus zincblende, relative to $U=0$ (differences taken before rounding):

- both at 2 eV: $+0.112$ eV;
- both at 3 eV: $+0.175$ eV;
- rocksalt at 3, zincblende at 2 eV: $2.775-1.760=+1.015$ eV;
- rocksalt at 2, zincblende at 3 eV: $-0.727$ eV.

The third line is the model's counterpart of the author's "correlation penalty". By the identity above it consists of 0.112 eV from the comparison at 2 eV and 0.903 eV from rocksalt compared with itself. Exchanging the two $U$ values reverses the sign. Let $D_0$ be the complete phase difference at $U=0$. The two mixed choices then name different stable phases whenever $D_0$ lies between $-1.015$ and $+0.727$ eV.

Could the author keep the calculations and subtract the offset afterwards? Removing the rocksalt offset of 0.903 eV returns the comparison at 2 eV. Removing the zincblende offset of 0.839 eV instead returns the comparison at 3 eV. Either repair amounts to choosing a common $U$, and the two choices differ by 0.06 eV. In the model, that remainder is the sensitivity of the phase difference to a common $U$ over this interval. It depends on the rough parameters, and lies between 0.05 and 0.09 eV when the level separation is moved by 1 eV in either direction. Its counterpart in the real calculation should be reported with the result. A common $U$ makes the comparison consistent; it does not show that the chosen value is right.

**Would an insulator be safe?**

The third reason confuses the filling of bands with the occupation of local orbitals. Take one d orbital at energy $\Delta$ above one p orbital, coupled by a hopping $t$, with the lower state filled for one spin. The d weight of that state is

$$\lambda=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+4t^2}}\right),$$

and therefore

$$\lambda(1-\lambda)=\frac14\left(1-\frac{\Delta^2}{\Delta^2+4t^2}\right)=\frac{t^2}{\Delta^2+4t^2}.$$

The filling is an integer, yet $\lambda$ is fractional for any $t\ne0$. The product vanishes as $t^2/\Delta^2$ in the ionic limit and tends to its maximum of $1/4$ in the covalent limit $t\gg\Delta$.

The rocksalt model behaves in the same way when it is made insulating, with six electrons and the d level raised to 12 eV above the p level. Without p-d hopping the d shell is empty, and the energy does not change between $U=0$ and 3 eV. With the p-d hopping restored, the bands are still completely filled or empty, but the energy rises by 0.442 eV.

The safe case is therefore integer local occupation. If $P(U_0)=0$, the bounds above give $P=0$ and no growth for every larger $U$. The offset has then vanished for that phase.

**How far the model stands from TiN**

Real TiN is a rocksalt metal with a lattice constant of about 4.2 Å, close to twice the bond length of the model. It serves in chips as a barrier and electrode layer. Its d electrons are itinerant, so a Hubbard correction of 2 to 3 eV is not an obvious choice for it; the values here serve the argument.

One assumption broken in the real metal is that moving charge off the Ti site costs no Coulomb energy. Adding a cost $\tfrac C2(N_d-N_d^0)^2$, with a rough $C=5$ eV and $N_d^0$ the d charge at $U=0$, changes the rocksalt offset from 0.903 to 0.932 eV. The other changes, each made alone, are:

- all hoppings 10% larger: $+0.03$ eV;
- p-d level separation 1 eV larger: $-0.07$ eV;
- lattice relaxation on going from 2 to 3 eV, if the stated bond length is in equilibrium at 2 eV and with a rough bulk modulus of 300 GPa: $-0.002$ eV.

Halving the broadening or refining the mesh changes the offset of either phase by less than 0.001 eV. The last digit of the rocksalt entries in the table is uncertain by one unit; on a finer mesh the difference with both phases at 3 eV reads $+0.176$ eV. Halving the broadening moves the four listed phase differences by 0.002 to 0.003 eV. Iterations started from spin-split occupations returned to zero moment in rocksalt at 3 eV and in zincblende at 2 and 3 eV. The exchange of an underlying spin-density functional is absent from the model, however, so this does not settle the magnetism of a real zincblende phase.

The model also leaves out Ti 4s states, orbital overlap and nitrogen vacancies. In its zincblende phase the balance between $e$ and $t_2$ states depends on the rough hoppings, so the zincblende values of $P$ and of the offset are illustrative only. In a real calculation $P$ depends on the projectors that define the d shell, so the offset must be evaluated with the projectors in use. By the bounds above, an offset of several tenths of an eV or more per eV of $U$ is to be expected wherever $P$ stays of order one between the two $U$ values. In a narrow, partly filled shell $P$ can collapse within that interval, and the offset is then smaller.

**When different values can be defended**

The correction is a sum over sites. Different elements may therefore carry different $U$ values, provided each atom keeps its value on both sides of the comparison.

A second case is a rule that assigns $U$ to every structure, for instance by computing it from the response of the occupations. With a structural coordinate $R$, the energy is then a single function $E(R)=A(R,U(R))$, with

$$\frac{dE}{dR}=\left.\frac{\partial A}{\partial R}\right|_U+\frac P2\frac{dU}{dR}.$$

If the rule returns the author's two values of $U$, the subtraction gives the same number as before, offset included, but the offset is now a claim of the model. The author would have to justify the second term as physics and include it in the forces. Choosing the best-looking $U$ for each phase supplies neither.

A third case is a constant correction per Ti atom, fitted to reference reactions, that joins energies from different $U$ values. It works as far as the offset is transferable. Here the offsets of the two phases are 0.903 and 0.839 eV, so a constant taken from one and applied to the other leaves an error of 0.06 eV.

**Recommendation**

The claimed penalty of 1.0 eV should be withdrawn. Both phases should be recomputed at a common $U$, with the same projectors, and the phase difference given over the range of $U$ considered plausible. If the author wishes to keep phase-dependent values, the rule that fixes them must be stated, and the integral of $P/2$ must be reported separately, so that a reader can see how much of the difference comes from the change of functional.
